# Two derivations of Hostler's closed form for the Coulomb Green's function: test program

```python
# Hostler's closed form of the Coulomb Green's function, Hartree atomic units.
# H = -Lap/2 - Z/r, G = (H-E)^-1, kappa = sqrt(-2E) (Re>0; -ik for E+i0), nu = Z/kappa
# R = |r-r'|, x = r+r'+R, y = r+r'-R, u = kappa x, v = kappa y
# W = W_{nu,1/2}, M = M_{nu,1/2} (Whittaker), g0 = Gamma(1-nu) W(2 kappa r>) M(2 kappa r<)/kappa
# Result: G = -(d/dx - d/dy) g0(x/2,y/2)/(2 pi R)
#           = Gamma(1-nu) [W(u)M'(v) - W'(u)M(v)]/(2 pi R)
# Independent roads: symbolic algebra, partial waves from series + ODE integration,
# Cartesian finite differences, quadrature, explicit orbital sums.
import numpy as np, sympy as sp, mpmath as mp
from math import factorial, pi, sqrt
from scipy.integrate import solve_ivp, quad
from scipy.special import eval_legendre, eval_genlaguerre
from scipy.constants import physical_constants as pc
mp.mp.dps = 25

# ---------- symbolic part ----------
x, y, Zs, ks = sp.symbols('x y Z kappa', positive=True)
def opA(F, dx, dy):
    return (x**2*dx(dx(F)) + 2*x*dx(F) + (Zs*x - ks**2*x**2/4)*F
            - y**2*dy(dy(F)) - 2*y*dy(F) - (Zs*y - ks**2*y**2/4)*F)
def opB(F, dx, dy):
    return x*dx(dx(F)) + dx(F) - ks**2*x/4*F - y*dy(dy(F)) - dy(F) + ks**2*y/4*F
px = lambda F: sp.diff(F, x)
py = lambda F: sp.diff(F, y)
vanishes = lambda e: sp.expand(sp.together(e).as_numer_denom()[0]) == 0
X, Y, T, s = sp.symbols('X Y T s', real=True)
rr = sp.sqrt(X**2 + Y**2 + T**2); RR = sp.sqrt(X**2 + Y**2 + (T - s)**2)
trial = x*sp.exp(-x/3)*sp.sin(y) + y**2
to_cart = {x: rr + s + RR, y: rr + s - RR}
Fc = trial.subs(to_cart)
lhs = -2*rr*RR*(-(Fc.diff(X, 2) + Fc.diff(Y, 2) + Fc.diff(T, 2))/2 - Zs/rr*Fc + ks**2/2*Fc)
rhs = (opA(trial, px, py) - 2*s*opB(trial, px, py)).subs(to_cart)
pt = {X: sp.Rational(3, 5), Y: sp.Rational(-2, 7), T: sp.Rational(9, 4), s: sp.Rational(5, 3),
      Zs: sp.Rational(13, 10), ks: sp.Rational(7, 10)}
assert abs(lhs.subs(pt).evalf(30)) > 1e-2
assert abs((lhs - rhs).subs(pt).evalf(30)) < 1e-20
q = lambda t: ks**2/4 - Zs/t
phi = sp.Function('phi')(x, y); d = x - y
psi = x*y*(px(phi) + py(phi))/(Zs*d)
e1 = px(px(phi)) - q(x)*phi - Zs*psi/x**2
e2 = py(py(phi)) - q(y)*phi + Zs*psi/y**2
AG, BG = opA(phi/d, px, py), opB(phi/d, px, py)
assert vanishes(AG - y*BG - x*e1) and vanishes(AG - x*BG - y*e2)
assert vanishes(e1 - e2 - (q(x) - q(y))*(px(psi) - py(psi) - phi))
ps = sp.Function('psi')(x, y); ph = px(ps) - py(ps)
chi1, chi2 = px(px(ps)) - q(x)*ps, py(py(ps)) - q(y)*ps
assert vanishes(px(px(ph)) - q(x)*ph - Zs*ps/x**2 - px(chi1) + py(chi1))
assert vanishes(px(ph) + py(ph) - (q(x) - q(y))*ps - chi1 + chi2)
assert vanishes(py(py(chi1)) - q(y)*chi1 - px(px(chi2)) + q(x)*chi2)
w0, w1, m0, m1 = sp.symbols('w0 w1 m0 m1')
# products of solutions of f'' = (q + c/t^2) f, c = ell(ell+1):
# A is blind to c, B leaves a residual proportional to c and so selects the s-wave
for ell in (0, 1, 2):
    cent = ell*(ell + 1)
    ql = lambda t: q(t) + cent/t**2
    dx = lambda F: F.diff(x) + F.diff(w0)*w1 + F.diff(w1)*ql(x)*w0
    dy = lambda F: F.diff(y) + F.diff(m0)*m1 + F.diff(m1)*ql(y)*m0
    phs = dx(w0*m0) - dy(w0*m0); Gs = phs/d
    assert vanishes(opA(Gs, dx, dy))
    assert vanishes(opB(Gs, dx, dy)) == (ell == 0)
    assert vanishes(opB(Gs, dx, dy) + cent*(phs/(x*y) + d*w0*m0/(x*y)**2))

# ---------- closed form ----------
def Mw(nu, z):
    a = 1 - nu; F = mp.hyp1f1(a, 2, z); dF = a/2*mp.hyp1f1(a + 1, 3, z); e = mp.exp(-z/2)
    return z*e*F, e*((1 - z/2)*F + z*dF)
def Ww(nu, z):
    a = 1 - nu; U = mp.hyperu(a, 2, z); dU = -a*mp.hyperu(a + 1, 3, z); e = mp.exp(-z/2)
    return z*e*U, e*((1 - z/2)*U + z*dU)
def hostler(Z, kap, r, rp, R):
    kap = mp.mpmathify(kap); nu = Z/kap
    W, dW = Ww(nu, kap*(r + rp + R)); M, dM = Mw(nu, kap*(r + rp - R))
    return mp.gamma(1 - nu)*(W*dM - dW*M)/(2*mp.pi*R)
def finite_part(Z, kap, r):
    kap = mp.mpmathify(kap); nu = Z/kap; u = 2*kap*r
    W, dW = Ww(nu, u); M, dM = Mw(nu, u)
    return kap*mp.gamma(1 - nu)/mp.pi*(dW*dM - (mp.mpf(1)/4 - nu/u)*W*M)
close = lambda a, b, tol: abs(a - b) <= tol*abs(b)

# ---------- radial Green's functions without Whittaker functions ----------
def radial_g(Z, kap, ra, rb, L, beta=0.0):
    kap = complex(kap); rl, rg = min(ra, rb), max(ra, rb)
    l = np.arange(L + 1); lam = -0.5 + np.sqrt((l + 0.5)**2 + 2*beta)
    def series(r):
        a2 = np.zeros(L + 1, complex); a1 = np.ones(L + 1, complex)
        f = a1.copy(); df = np.zeros(L + 1, complex)
        for k in range(1, 90):
            a = (-2*Z*a1 + kap**2*a2)/(k*(k + 2*lam + 1))
            f += a*r**k; df += k*a*r**(k - 1); a2, a1 = a1, a
        return f, df
    dr = kap.conjugate()/abs(kap)   # ray along which exp(-kappa r) decays fastest
    def Q(t):
        r = rg + dr*t
        return dr**2*(lam*(lam + 1)/r**2 - 2*Z/r + kap**2)
    t0 = 22/abs(kap)
    y0 = np.concatenate([np.ones(L + 1, complex), -np.sqrt(Q(t0))])
    sol = solve_ivp(lambda t, u: np.concatenate([u[L + 1:], Q(t)*u[:L + 1]]), (t0, 0.0), y0,
                    method='DOP853', rtol=1e-12, atol=1e-30)
    logd = sol.y[L + 1:, -1]/(dr*sol.y[:L + 1, -1])
    fl, _ = series(rl); fg, dfg = series(rg)
    return 2*(rl/rg)**(lam + 1)*fl/((lam + 1)*fg/rg + dfg - fg*logd)
def wave_terms(Z, kap, r, rp, R, L, beta=0.0):
    l = np.arange(L + 1); c = min(1.0, (r*r + rp*rp - R*R)/(2*r*rp))
    return (2*l + 1)/(4*pi*r*rp)*radial_g(Z, kap, r, rp, L, beta)*eval_legendre(l, c)

# ---------- example parameters ----------
Z = 1; E1 = -Z**2/2; E2 = -Z**2/8; omega = (E2 - E1)/2; E = E1 + omega
kap = mp.sqrt(-2*mp.mpf(E)); nu = Z/kap; gam = mp.gamma(1 - nu)
r, rp, ang = 1.0, 3.0, 60.0
R = sqrt(r*r + rp*rp - 2*r*rp*np.cos(np.radians(ang)))
xx, yy = r + rp + R, r + rp - R
W, dW = Ww(nu, kap*xx); M, dM = Mw(nu, kap*yy); G = hostler(Z, kap, r, rp, R)

# Whittaker facts
assert close(W, mp.whitw(nu, 0.5, kap*xx), 1e-15) and close(M, mp.whitm(nu, 0.5, kap*yy), 1e-15)
assert close(dW, mp.diff(lambda z: mp.whitw(nu, 0.5, z), kap*xx), 1e-12)
assert close(dM, mp.diff(lambda z: mp.whitm(nu, 0.5, z), kap*yy), 1e-12)
n0, u0 = mp.mpf('0.4'), mp.mpf('1.7')
rep = mp.quad(lambda t: mp.exp(-u0*t)*t**(-n0)*(1 + t)**n0, [0, 1, 10, mp.inf])
assert close(u0*mp.exp(-u0/2)*rep/mp.gamma(1 - n0), Ww(n0, u0)[0], 1e-10)
for z in (mp.mpf('0.3'), mp.mpf(2), mp.mpf(9)):
    a, da = Ww(nu, z); b, db = Mw(nu, z)
    assert close(a*db - da*b, 1/gam, 1e-15)
za, zb, zc = mp.mpf(10)**-8, mp.mpf(10)**-10, mp.mpf(2000)
assert close(Ww(nu, zb)[0], 1/gam, 1e-7)
logc = (Ww(nu, za)[1] - Ww(nu, zb)[1])/mp.log(za/zb)
assert close(logc, -nu/gam, 1e-6)
assert close(Ww(nu, zc)[0], zc**nu*mp.exp(-zc/2), 5e-3)       # corrections are O(1/u)
assert close(Mw(nu, zc)[0], zc**-nu*mp.exp(zc/2)/gam, 5e-3)
rho, zz = mp.mpf('1e-4'), mp.mpf('1.2')
assert close(mp.hypot(rho, zz) + rp - mp.hypot(rho, zz + rp), rho**2/2*(1/zz - 1/(zz + rp)), 1e-7)

# partial waves, two geometries with equal x and y, control potential beta/r^2
t1 = wave_terms(Z, kap, r, rp, R, 40); r2, rp2 = 1.5, 2.5
t2 = wave_terms(Z, kap, r2, rp2, R, 60)
assert close(t1.sum(), complex(G), 1e-8) and close(t2.sum(), complex(G), 1e-8)
beta = 0.2
c1 = wave_terms(Z, kap, r, rp, R, 40, beta).sum().real
c2 = wave_terms(Z, kap, r2, rp2, R, 60, beta).sum().real
assert abs(c1 - c2) > 1e-5
Epos = 0.5; kpos = -1j*sqrt(2*Epos)
for Zt, kt in ((2, 0.55), (-1, 0.6), (1, complex(np.sqrt(-2*(0.3 + 0.2j)))), (1, kpos)):
    pw = wave_terms(Zt, kt, r, rp, R, 40).sum()
    assert close(pw, complex(hostler(Zt, kt, r, rp, R)), 1e-8)
Gpos, pwpos = complex(hostler(Z, kpos, r, rp, R)), pw
# s-wave product and the inverse relation from partial waves alone
g0 = gam*W*M/kap; g0ode = radial_g(Z, kap, xx/2, yy/2, 0)[0].real
assert close(g0ode, g0, 1e-9)
h = 0.01; f = lambda dl: wave_terms(Z, kap, r, rp + dl, R, 40).sum().real
dGds = (8*(f(h) - f(-h)) - f(2*h) + f(-2*h))/(12*h)
assert close(-pi*xx*yy/Z*dGds, g0ode, 1e-6)

# Cartesian finite differences of (H-E)G, source on the z axis
def Gc(p):
    return hostler(Z, kap, mp.sqrt(p[0]**2 + p[1]**2 + p[2]**2), mp.mpf(rp),
                   mp.sqrt(p[0]**2 + p[1]**2 + (p[2] - rp)**2))
hh = mp.mpf(10)**-5; worst = 0
for p in ((0.7, 0.4, -0.9), (0, 0, -1.2), (0, 0, 1.1), (0, 0, 4.5)):
    p = [mp.mpf(c) for c in p]; g = Gc(p); lap = -6*g
    for i in range(3):
        for sg in (1, -1):
            pp = list(p); pp[i] += sg*hh; lap += Gc(pp)
    res = -lap/hh**2/2 - Z/mp.sqrt(sum(c*c for c in p))*g - E*g
    worst = max(worst, abs(res/g))
assert worst < 1e-8
# value and cusp at the nucleus
Gnuc = gam*Ww(nu, 2*kap*rp)[0]/(2*mp.pi*rp); ep = mp.mpf(10)**-8
assert close(wave_terms(Z, kap, 1e-7, rp, rp, 2).sum().real, Gnuc, 1e-6)
cusp = ((Gc([0, 0, ep]) + Gc([0, 0, -ep]))/2 - Gnuc)/(ep*Gnuc)
assert close(cusp, -Z, 1e-6)

# integral of G (H-E)u over r returns u(r'), u = (1+z) exp(-a r)
al = 1.3; gx, wx = np.polynomial.legendre.leggauss(40)
xn, xw = 2*rp + 20*(gx + 1), 20*wx; yn, yw = rp*(gx + 1), rp*wx
Wn = np.array([[float(mp.re(c)) for c in Ww(nu, kap*float(t))] for t in xn])
Mn = np.array([[float(mp.re(c)) for c in Mw(nu, kap*float(t))] for t in yn])
rg_ = (xn[:, None] + yn[None, :])/2 - rp; Rg = (xn[:, None] - yn[None, :])/2
zg = (rg_**2 + rp**2 - Rg**2)/(2*rp); c0 = rg_*(-al**2/2 - E)
rf = np.exp(-al*rg_)*(c0 + al - Z + zg*(c0 + 2*al - Z))
br = np.outer(Wn[:, 0], Mn[:, 1]) - np.outer(Wn[:, 1], Mn[:, 0])
back = float(gam)/(2*rp)*(xw @ (br*rf) @ yw); uex = (1 + rp)*np.exp(-al*rp)
assert close(back, uex, 1e-9)

# free limit, diagonal finite part, shell projectors
free = mp.exp(-kap*R)/(2*mp.pi*R)
assert close(hostler(mp.mpf(10)**-9, kap, r, rp, R), free, 1e-7)
fin = finite_part(Z, kap, r); Rs = mp.mpf(10)**-7
assert close(hostler(Z, kap, mp.mpf(r), mp.mpf(r), Rs) - 1/(2*mp.pi*Rs), fin, 1e-5)
imd = float(mp.im(finite_part(Z, kpos, r))); imw = wave_terms(Z, kpos, r, r, 0.0, 25).sum().imag
assert close(imw, imd, 1e-8)
def Rnl(n, l, t):
    p = 2*Z*t/n
    return sqrt((2*Z/n)**3*factorial(n - l - 1)/(2*n*factorial(n + l)))*np.exp(-p/2)*p**l*eval_genlaguerre(n - l - 1, 2*l + 1, p)
proj = {}
for n in (1, 2, 3):
    nn = mp.mpf(n); kn = Z/nn; a, da = Mw(nn, kn*xx); b, db = Mw(nn, kn*yy)
    assert close(Ww(nn, kn*xx)[0], (-1)**(n - 1)*factorial(n)*a, 1e-15)
    P = Z**2*(a*db - da*b)/(2*mp.pi*R*n*n)
    S = float(sum((2*l + 1)/(4*pi)*Rnl(n, l, r)*Rnl(n, l, rp)*eval_legendre(l, np.cos(np.radians(ang))) for l in range(n)))
    ke = Z/(nn - mp.mpf(10)**-9)
    assert close(P, S, 1e-11) and close((ke**2 - kn**2)/2*hostler(Z, ke, r, rp, R), S, 1e-6)
    def diag(t):
        u = 2*kn*t; m, dm = Mw(nn, u)
        return float(4*t*t*Z**2*kn/n**2*(dm**2 - (0.25 - nn/u)*m**2))
    tr = quad(diag, 1e-9, 40*n, epsabs=1e-10, epsrel=1e-10)[0]
    assert close(tr, n*n, 1e-8)
    proj[n] = (float(P), S, tr)

# ---------- output ----------
eV = pc['Hartree energy in eV'][0]; ao = pc['Bohr radius'][0]*1e10; U = '1/(Eh a0^3)'
def out(name, val, unit): print(f'{name} = {float(mp.re(val)):.9g} {unit}')
out('Z', Z, '(charge)'); out('E_1s', E1, 'Eh'); out('E_2s', E2, 'Eh'); out('omega', omega, 'Eh')
out('E', E, 'Eh'); out('E', E*eV, 'eV'); out('kappa', kap, '1/a0'); out('nu', nu, '(pure)')
out('Gamma(1-nu)', gam, '(pure)')
print(f"geometry 1: r = {r} a0, r' = {rp} a0, angle = {ang} deg")
out('R', R, 'a0'); out('x', xx, 'a0'); out('y', yy, 'a0')
out('u', kap*xx, '(pure)'); out('v', kap*yy, '(pure)')
out('W(u)', W, '(pure)'); out("W'(u)", dW, '(pure)'); out('M(v)', M, '(pure)'); out("M'(v)", dM, '(pure)')
out("W M' - W' M", W*dM - dW*M, '(pure)')
out('G closed form', G, U); out('G closed form', G/(eV*ao**3), '1/(eV Angstrom^3)')
for L in (0, 1, 2, 5, 10, 40): out(f'geometry 1 partial waves l<={L}', t1[:L + 1].sum().real, U)
a2 = np.degrees(np.arccos((r2**2 + rp2**2 - R*R)/(2*r2*rp2)))
print(f"geometry 2: r = {r2} a0, r' = {rp2} a0, angle = {a2:.6f} deg")
for L in (0, 2, 10, 60): out(f'geometry 2 partial waves l<={L}', t2[:L + 1].sum().real, U)
out('control beta', beta, 'Eh a0^2'); out('control G geometry 1', c1, U); out('control G geometry 2', c2, U)
out('g0(x/2,y/2) Whittaker', g0, '1/(Eh a0)'); out('g0(x/2,y/2) ODE', g0ode, '1/(Eh a0)')
out("dG/d(r+r') at fixed R", dGds, '1/(Eh a0^4)'); out('-pi x y dG/Z', -pi*xx*yy/Z*dGds, '1/(Eh a0)')
out('free G', free, U); out('1s pole term', proj[1][0]/(E1 - E), U); out('n=2 pole term', proj[2][0]/(E2 - E), U)
for n in proj: print(f'P_{n}: closed {proj[n][0]:.9g}, orbitals {proj[n][1]:.9g} 1/a0^3, trace {proj[n][2]:.8f}')
out("G(0,r')", Gnuc, U); out('cusp slope/value', cusp, '1/a0'); out("log coefficient of W'", logc, '(pure)')
print(f'largest |(H-E)G/G| by finite differences = {float(worst):.1e} Eh')
print(f"test function a = {al} 1/a0: integral {back:.10g}, u(r') {uex:.10g} (pure)")
out('finite part at r=1 a0', fin, U)
print(f'E = {Epos} Eh + i0: G closed = {Gpos.real:.9g} {Gpos.imag:+.9g}i {U}')
print(f'E = {Epos} Eh + i0: G waves  = {pwpos.real:.9g} {pwpos.imag:+.9g}i {U}')
print(f'Im G(r,r), r=1 a0: closed {imd:.9g}, waves {imw:.9g} {U}')
print('PASS')
```

Output:

```
Z = 1 (charge)
E_1s = -0.5 Eh
E_2s = -0.125 Eh
omega = 0.1875 Eh
E = -0.3125 Eh
E = -8.5035582 eV
kappa = 0.790569415 1/a0
nu = 1.26491106 (pure)
Gamma(1-nu) = -4.70261605 (pure)
geometry 1: r = 1.0 a0, r' = 3.0 a0, angle = 60.0 deg
R = 2.64575131 a0
x = 6.64575131 a0
y = 1.35424869 a0
u = 5.25392773 (pure)
v = 1.07062759 (pure)
W(u) = 0.551238111 (pure)
W'(u) = -0.13550985 (pure)
M(v) = 0.524175869 (pure)
M'(v) = 0.116462852 (pure)
W M' - W' M = 0.135229756 (pure)
G closed form = -0.0382545325 1/(Eh a0^3)
G closed form = -0.00948699855 1/(eV Angstrom^3)
geometry 1 partial waves l<=0 = -0.0518354007 1/(Eh a0^3)
geometry 1 partial waves l<=1 = -0.0359725631 1/(Eh a0^3)
geometry 1 partial waves l<=2 = -0.0369956939 1/(Eh a0^3)
geometry 1 partial waves l<=5 = -0.0382855954 1/(Eh a0^3)
geometry 1 partial waves l<=10 = -0.0382545821 1/(Eh a0^3)
geometry 1 partial waves l<=40 = -0.0382545325 1/(Eh a0^3)
geometry 2: r = 1.5 a0, r' = 2.5 a0, angle = 78.463041 deg
geometry 2 partial waves l<=0 = -0.0361532405 1/(Eh a0^3)
geometry 2 partial waves l<=2 = -0.0368815741 1/(Eh a0^3)
geometry 2 partial waves l<=10 = -0.0382011558 1/(Eh a0^3)
geometry 2 partial waves l<=60 = -0.0382545325 1/(Eh a0^3)
control beta = 0.2 Eh a0^2
control G geometry 1 = 0.327896253 1/(Eh a0^3)
control G geometry 2 = 0.349063677 1/(Eh a0^3)
g0(x/2,y/2) Whittaker = -1.71876212 1/(Eh a0)
g0(x/2,y/2) ODE = -1.71876212 1/(Eh a0)
dG/d(r+r') at fixed R = 0.0607887749 1/(Eh a0^4)
-pi x y dG/Z = -1.71876212 1/(Eh a0)
free G = 0.00742812203 1/(Eh a0^3)
1s pole term = -0.0310935943 1/(Eh a0^3)
n=2 pole term = 0.00358987988 1/(Eh a0^3)
P_1: closed 0.00583004893, orbitals 0.00583004893 1/a0^3, trace 1.00000000
P_2: closed 0.000673102478, orbitals 0.000673102478 1/a0^3, trace 4.00000000
P_3: closed 0.000143871013, orbitals 0.000143871013 1/a0^3, trace 9.00000000
G(0,r') = -0.154799009 1/(Eh a0^3)
cusp slope/value = -0.999999996 1/a0
log coefficient of W' = 0.268980309 (pure)
largest |(H-E)G/G| by finite differences = 1.8e-10 Eh
test function a = 1.3 1/a0: integral 0.08096764578, u(r') 0.08096764578 (pure)
finite part at r=1 a0 = -0.188092872 1/(Eh a0^3)
E = 0.5 Eh + i0: G closed = -0.0362289154 -0.0324238978i 1/(Eh a0^3)
E = 0.5 Eh + i0: G waves  = -0.0362289154 -0.0324238978i 1/(Eh a0^3)
Im G(r,r), r=1 a0: closed 0.252612377, waves 0.252612377 1/(Eh a0^3)
PASS
```
